Student: If a representation has character χ(R), the product of n copies has character χ(R)ⁿ. Why should the n-th powers of a set of coordinates need a formula of their own?

Lecturer: Because coordinates commute. Two coordinates give four ordered products of second degree but three distinct monomials, so the two spaces differ in dimension.

Here are the premises. G is a finite group of order |G|. It acts on a complex vector space V of dimension d through matrices D(R), with R vⱼ = Σᵢ vᵢ Dᵢⱼ(R) for basis vectors vⱼ, and χ(R) = tr D(R). On the n-fold tensor product of V, R acts on all factors at once. The symmetrised n-th power is the subspace of tensors unchanged by every permutation of the factors. The antisymmetrised n-th power is the subspace of tensors that each permutation multiplies by its sign. Call their characters sₙ(R) and aₙ(R), with s₀ = a₀ = 1.

Student: You call them characters before showing that these subspaces carry representations.

Lecturer: R does the same thing to each factor, so it commutes with permutations of the factors. If a permutation multiplies a tensor T by +1 or −1, it multiplies RT by the same number. Each subspace is therefore mapped into itself.

To find the traces, fix one R. Since G is finite, some power Rʳ is the identity. Then D(R) is annihilated by the polynomial xʳ − 1, whose roots are distinct, so D(R) is diagonalisable and its d eigenvalues λᵢ have modulus 1. Take its eigenvectors as the vᵢ. From D(Rᵏ) = D(R)ᵏ we get

χ(Rᵏ) = Σᵢ λᵢᵏ.  (1)

Student: But matrices that do not commute cannot all be diagonal in one basis.

Lecturer: They need not be. A trace is independent of the basis, and the two subspaces were defined without one, so we may choose a new basis for each R.

Consider a product of n eigenvectors in which vᵢ occurs mᵢ times. Whatever the order of its factors, R multiplies it by Πᵢ λᵢ^mᵢ. A symmetric tensor has equal coefficients on all reorderings of a product. Hence the symmetrised power has one basis vector for each list of occupation numbers, namely the sum of the distinct orderings. Adding the eigenvalues gives

sₙ(R) = Σ Πᵢ λᵢ^mᵢ, summed over mᵢ = 0, 1, 2, … with Σᵢ mᵢ = n.  (2)

In an antisymmetric tensor, a product with a repeated factor has coefficient zero, because exchanging the two equal factors leaves the product unchanged and must reverse its coefficient. Each choice of n different eigenvectors gives one basis vector, the signed sum of its orderings. Thus

aₙ(R) = Σ Πᵢ λᵢ^mᵢ, summed over mᵢ = 0, 1 with Σᵢ mᵢ = n.  (3)

Student: The condition on the total ties all the mᵢ together. How can those sums factorise?

Lecturer: Multiply by tⁿ = Πᵢ t^mᵢ and sum over n. Every list now occurs once, without a condition on its total, so each mᵢ runs independently. Equation (2) becomes a product of geometric series:

S(t) = Σ(n≥0) sₙ(R) tⁿ = Πᵢ (1 + λᵢt + λᵢ²t² + …) = Πᵢ 1/(1 − λᵢt).

For |t| < 1 each series converges absolutely, since |λᵢ| = 1, and this justifies the rearrangement. The numbers 1 − λᵢt are the eigenvalues of 1 − tD(R), where 1 stands for the unit matrix. Their product is its determinant, so

S(t) = Σ(n≥0) sₙ(R) tⁿ = 1/det(1 − tD(R)).  (4)

In (3) each factor stops after two terms, which gives Πᵢ (1 + λᵢt), or

A(t) = Σ(n≥0) aₙ(R) tⁿ = det(1 + tD(R)).  (5)

This polynomial has degree d, so aₙ = 0 for n > d, and the coefficient at n = d is det D(R). At the identity, (4) reduces to 1/(1 − t)ᵈ, and the binomial series gives the dimension of the symmetrised power as (n + d − 1)!/[n! (d − 1)!].

Student: Those formulas need the matrices. Suppose I have the characters and know the powers of each group element, but have no matrices.

Lecturer: Then take the logarithmic derivative of the product for S(t). Expanding each term as a geometric series and using (1),

t S′(t)/S(t) = Σᵢ λᵢt/(1 − λᵢt) = Σ(k≥1) χ(Rᵏ) tᵏ.

Call this series P(t), so that

t S′(t) = P(t) S(t).  (6)

The coefficient of tⁿ on the left is n sₙ. On the right it is the sum of all products whose degrees add to n. Therefore, for n ≥ 1,

n sₙ(R) = Σ(k=1…n) χ(Rᵏ) sₙ₋ₖ(R).  (7)

For the other series, t A′(t)/A(t) = Σᵢ λᵢt/(1 + λᵢt) = −P(−t), and the same comparison gives

n aₙ(R) = Σ(k=1…n) (−1)ᵏ⁻¹ χ(Rᵏ) aₙ₋ₖ(R).  (8)

Starting from s₀ = a₀ = 1, these fix every order in turn. The first steps are s₁ = a₁ = χ(R) and

s₂ = [χ(R)² + χ(R²)]/2,
a₂ = [χ(R)² − χ(R²)]/2,
s₃ = [χ(R)³ + 3χ(R)χ(R²) + 2χ(R³)]/6.

Notice that s₂ + a₂ = χ(R)², the character of the full product of two copies.

Student: The recursion has n terms at order n. Does a two-dimensional representation need all of them?

Lecturer: No. For d = 2 write χ = χ(R) = λ₁ + λ₂ and δ = det D(R) = λ₁λ₂. Then (4) reads

S(t) = 1/(1 − χt + δt²).  (9)

Differentiate this and use (6):

P(t) = t S′(t)/S(t) = (χt − 2δt²) S(t).

Equation (9) also says that 2 = (2 − 2χt + 2δt²) S(t). Add the two relations, and δ cancels:

2 + P(t) = (2 − χt) S(t).

For n ≥ 1 the coefficient of tⁿ is χ(Rⁿ) on the left and 2sₙ − χsₙ₋₁ on the right. Hence

sₙ(R) = [χ(R) sₙ₋₁(R) + χ(Rⁿ)]/2  for d = 2.  (10)

Student: I distrust that 2. Equation (7) divides by n, and now you divide by 2 at every order.

Lecturer: Count the terms directly. By (2), sₙ = λ₁ⁿ + λ₁ⁿ⁻¹λ₂ + … + λ₂ⁿ. The product λ₁sₙ₋₁ contains all these terms except λ₂ⁿ, and λ₂sₙ₋₁ contains all except λ₁ⁿ. So χsₙ₋₁ holds each mixed term twice and each of the two end terms once. Adding χ(Rⁿ) = λ₁ⁿ + λ₂ⁿ supplies the missing copies, and the total is 2sₙ.

The premise d = 2 is needed. For d = 3 at the identity, the dimension formula gives s₂ = 6 and s₃ = 10, whereas the right side of (10) would give 10.5 for s₃.

Student: I want invariant polynomials, though, and you have been counting tensors. Functions transform with the inverse matrix.

Lecturer: They do, so add a premise: D(R) is real and orthogonal on real coordinates Qⱼ. Define the action on a function by (Rf)(Q) = f(D(R)⁻¹Q). Since the inverse is the transpose, the coordinate function Qⱼ goes into Σᵢ Qᵢ Dᵢⱼ(R), which is the law for vⱼ. Now choose complex linear combinations of the Qⱼ that are eigenfunctions of R. Their monomials of degree n form a basis of the homogeneous polynomials of that degree, with the eigenvalues summed in (2). The character on those polynomials is therefore sₙ(R).

Next let W be the average of the operators R over G. Multiplying W by a group element reorders its terms, so every polynomial Wf is invariant. Also W leaves each invariant unchanged. It is thus a projector onto the invariants, and its trace is their number. W is a real matrix on the monomials in the Qⱼ, so the count holds for real coefficients as well. The number of linearly independent invariants of degree n is

Nₙ = (1/|G|) Σ(R in G) sₙ(R).  (11)

Multiplying by tⁿ, summing and inserting (4) gives Molien's formula,

M(t) = Σ(n≥0) Nₙ tⁿ = (1/|G|) Σ(R in G) 1/det(1 − tD(R)).  (12)

Student: Then apply it to the Eg distortion of an octahedron in LaMnO₃. Where do the matrices come from?

Lecturer: Take a model memory oxide of that composition, represented by one MnO₆ octahedron that is assumed regular in its reference state. Manganese is fixed at the origin and the oxygens lie on the ±x, ±y and ±z axes. The group Oₕ consists of the 48 permutations of the three axes with arbitrary signs.

Move both oxygens on the x axis outward by X, and define Y and Z likewise. Impose X + Y + Z = 0 to remove uniform breathing. Two coordinates remain:

Q₂ = X − Y = ρ sin θ,
Q₃ = (2Z − X − Y)/√3 = ρ cos θ.

Solving for the displacements,

X = (ρ/√3) cos(θ − 2π/3),
Y = (ρ/√3) cos(θ + 2π/3),
Z = (ρ/√3) cos θ.

Reversing an axis exchanges two oxygens with the same outward displacement and changes none of X, Y, Z. Each of their 6 permutations therefore comes from 8 operations. A cyclic permutation shifts θ by ±2π/3. Exchanging X and Y sends θ to −θ, and the other two exchanges are this reflection combined with a cyclic permutation. In the plane of Q₂ and Q₃ we have

8 identities, with χ = 2 and δ = 1;
16 rotations by ±2π/3, with χ = −1 and δ = 1;
24 reflections, with χ = 0 and δ = −1.

The sum of χ² over the group is 8·4 + 16·1 = 48 = |G|, so the representation is irreducible by the character criterion. It is two-dimensional and even under inversion, which identifies it as Eg. Equations (9) and (12) give

M(t) = (1/6)[1/(1 − t)² + 2/(1 + t + t²) + 3/(1 − t²)].

Over the common denominator (1 − t²)(1 − t³), the bracket has the numerator

(1 + t)(1 + t + t²) + 2(1 − t)(1 − t²) + 3(1 − t³) = 6,

and so

M(t) = 1/[(1 − t²)(1 − t³)].  (13)

Student: That counts the invariants. It does not tell me what they are, or that a list I write down is complete.

Lecturer: Here are two:

I₂ = Q₂² + Q₃² = ρ²,
I₃ = Q₃³ − 3Q₃Q₂² = ρ³ cos 3θ = 12√3 XYZ.

Both are unchanged by θ → −θ and by θ → θ ± 2π/3. Each product I₂ʲI₃ᵏ with non-negative integers j and k and 2j + 3k = n is then an invariant of degree n, equal to ρⁿ(cos 3θ)ᵏ. At fixed n these products have different k, so they are linearly independent. Expanding (13) as two geometric series shows that Nₙ is the number of such pairs (j, k). We have as many independent invariants as the space has dimensions, so they form a basis. Every invariant polynomial in this distortion is a polynomial in I₂ and I₃.

Student: Put numbers in. How many constants does the energy of this octahedron have, and what shape do they select?

Lecturer: Run (10). For the identities χ(Rⁿ) = 2. For the rotations it is 2 when 3 divides n and −1 otherwise. For the reflections it is 2 for even n and 0 for odd n. For n = 1 to 6 in order, we obtain

sₙ, identities: 2, 3, 4, 5, 6, 7
sₙ, rotations: -1, 0, 1, -1, 0, 1
sₙ, reflections: 0, 1, 0, 1, 0, 1

Averaging with the weights 8, 16 and 24, as (11) requires, gives

Nₙ: 0, 1, 1, 1, 1, 2

These are the coefficients of (13). The two invariants of sixth degree are I₂³ and I₃².

Assume that the energy U, measured from the regular octahedron, is an invariant polynomial of degree at most four. The 14 monomials of degrees one to four then leave 3 constants:

U = K₂I₂ + K₃I₃ + K₄I₂² = K₂ρ² + K₃ρ³ cos 3θ + K₄ρ⁴.

Take the assumed model values K₂ = −2 eV/Å², K₃ = −1 eV/Å³ and K₄ = 10 eV/Å⁴. Since K₃ is negative, the energy at fixed ρ > 0 is lowest where cos 3θ = 1, at θ = 0 and ±2π/3. Along these directions

dU/dρ = ρ(2K₂ + 3K₃ρ + 4K₄ρ²).

Because K₂ < 0 < K₄, the bracket has one positive root, at which the slope turns from negative to positive. The minimum therefore lies at

ρ₀ = [−3K₃ + √(9K₃² − 32K₂K₄)]/(8K₄) = 0.356 Å,

where U = −0.138 eV. At θ = 0, the two bonds along z lengthen by ρ₀/√3 = 0.206 Å, and the other four shorten by ρ₀/(2√3) = 0.103 Å. With K₃ = 0 the energy would be independent of θ, so it is the single cubic invariant that gives this model its three equivalent minima, with the octahedron elongated along x, y or z.